# Contraction error of Gaussian basis sets and the Raffenetti contraction, part 2

Which contraction of Gaussian primitives leaves an atom's energy unchanged, and what does it cost elsewhere? We use Hartree atomic units ($E_h$), a nonrelativistic Hamiltonian and real functions. "The program" asserts the cited tests.

The $N$ primitives $\chi_\mu$ (overlap $S$, core Hamiltonian $h$) span $V_p$; the $n$ functions $\phi_a=\sum_\mu\chi_\mu T_{\mu a}$ span $V_c\subseteq V_p$. Labels $p$, $c$ mean primitive, contracted. With Coulomb and exchange matrices $J$, $K$,

$$S_c=T^{T}ST,\qquad h_c=T^{T}hT \tag{3}$$

$$J_c[D]=T^TJ[TDT^T]\,T,\qquad K_c[D]=T^TK[TDT^T]\,T. \tag{4}$$

Eigenvalues of a fixed operator obey

$$\varepsilon_i^p\le\varepsilon_i^c\le\varepsilon^p_{i+N-n},\qquad i=1,\dots,n. \tag{5}$$

For occupied orbitals $C^\sigma$, $D^\sigma=C^\sigma C^{\sigma T}$, $D=D^\alpha+D^\beta$ and $F^\sigma=h+J[D]-K[D^\sigma]$,

$$E=\operatorname{tr}(Dh)+\tfrac12\operatorname{tr}(DJ[D])-\tfrac12\sum_\sigma\operatorname{tr}(D^\sigma K[D^\sigma]). \tag{6}$$

UHF minimizes this freely; ROHF puts the occupied $\beta$ space inside the $\alpha$ space; RHF makes them equal. The contraction error $\Delta=E_c-E_p$ is

$$\Delta=\min_{C_c}E_p[TC_c]-\min_{C}E_p[C]\ge0. \tag{7}$$

Enlarging $V_c$ never raises $\Delta$; both statements also hold for full CI. By A.4, for determinant methods $\Delta=0$ if and only if $V_c$ contains the occupied orbitals of some minimizer in $V_p$. For $n_{\rm occ}$ occupied spatial orbitals $C_{\rm occ}$, the leak

$$\ell=n_{\rm occ}-\operatorname{tr}\!\left(C_{\rm occ}^TSTS_c^{-1}T^TSC_{\rm occ}\right)\ge0, \tag{8}$$

vanishes exactly when all lie in $V_c$.

For RHF, let $G=J-\tfrac12K$, $F=h+G[D_p]$, $D'=TD_cT^T$, $\delta=D'-D_p$. With canonical orbitals $C$ (occupied $i$, virtual $a$; highest occupied $H$, lowest virtual $L$), $P=\tfrac12C^TSD'SC$ and $\lambda=\sum_aP_{aa}$,

$$\Delta=\operatorname{tr}(F\delta)+\tfrac12\operatorname{tr}(\delta\,G[\delta]). \tag{9}$$

$$\operatorname{tr}(F\delta)=2\sum_a\varepsilon_aP_{aa}-2\sum_i\varepsilon_i(1-P_{ii}). \tag{10}$$

$$\operatorname{tr}(F\delta)\ge2(\varepsilon_L-\varepsilon_H)\lambda. \tag{11}$$

An atom has primitives $R^l_kY_{lm}$, $k=1,\dots,N_l$. If the minimizer's spin density matrices are rotation-invariant, $S$ and $D^\sigma$ have radial blocks $S^l$, $D^l$, and the eigenvalues of

$$S^lD^lS^l\,v=\nu\,S^lv \tag{14}$$

are 0 or 1. The $n_l$ $S^l$-orthonormal solutions $v^j$ with $\nu=1$ span the occupied space through

$$\psi_{jlm}=\sum_kv^{j}_kR^l_k(r)\,Y_{lm},\qquad j=1,\dots,n_l,\quad m=-l,\dots,l. \tag{15}$$

## A.7 The Raffenetti contraction

In a general contraction every primitive of angular momentum $l$ may contribute to every contracted function of that $l$: $T=\bigoplus_lt^l\otimes1_{2l+1}$ with $t^l$ a full $N_l\times n_l$ matrix. The Raffenetti choice takes as columns the occupied radial vectors,

$$t^l=[\,v^1,\dots,v^{n_l}\,]. \tag{16}$$

For RHF, and for ROHF with the vectors of all shells occupied by $\alpha$ electrons, (15) says that each occupied orbital is a combination of contracted functions. So $C_{\rm occ}=TU$ for some matrix $U$ (one that merely selects columns if the $v^j$ are chosen as the orbitals themselves), $\ell=0$, and A.4 gives $\Delta=0$ for the atom.

The primitive solution is also a stationary point in the contracted basis, whether or not it is the global minimum. To first order (6) changes by $\sum_\sigma\operatorname{tr}(F^\sigma\,dD^\sigma)$. Mixing $\kappa\psi_q$ into $\psi_p$, where $p$ is occupied and $q$ empty for spin $\sigma$, gives $dD^\sigma=\kappa(x_qx_p^T+x_px_q^T)$ in terms of their coefficient vectors and contributes $2\kappa F^\sigma_{pq}$. For ROHF the rotation acts on both spins, so stationarity means that the closed–virtual block of $F^\alpha+F^\beta$, the open–virtual block of $F^\alpha$ and the closed–open block of $F^\beta$ vanish. In the contracted basis the density $UU^T$ maps back to the primitive density, so by (3) and (4) $F_c^\sigma=T^TF^\sigma T$. A contracted virtual orbital $y$ obeys $U^TS_cy=C_{\rm occ}^TS(Ty)=0$, so $Ty$ is a combination of primitive virtual orbitals, and $U^TF_c^\sigma y=C_{\rm occ}^TF^\sigma(Ty)$ is a combination of elements of the corresponding primitive block. The occupied–virtual conditions carry over. The occupied–occupied blocks $U^TF_c^\sigma U=C_{\rm occ}^TF^\sigma C_{\rm occ}$ are identical, which settles the closed–open condition and makes the occupied orbital energies equal under any fixed canonicalization. The example diagonalizes $(F^\alpha+F^\beta)/2$ within the closed and within the open space. For RHF the statement is one line: multiplying $FC_{\rm occ}=SC_{\rm occ}\varepsilon$ from the left by $T^T$ gives $F_cU=S_cU\varepsilon$. Since $F$ is here the same operator in both bases, (5) applies, and virtual orbital energies can only rise.

Only the span matters. Replacing $t^l$ by $t^lM$ with $M$ invertible leaves $V_c$ unchanged, and appending free primitives enlarges it, so $\Delta=0$ survives both. In a segmented contraction a group of primitives appears in one function only, with fixed ratios. Every occupied shell of that $l$ must then have coefficients on the group proportional to that one vector, which requires the rows of (16) belonging to the group to form a matrix of rank one. With two or more shells of the same $l$ nothing enforces this.

An implementation converges the primitive SCF tightly, forms the occupied density matrix of one spin, averages its $l$ block over $m$, and solves (14). The density matrix does not depend on how the solver mixes degenerate occupied orbitals. For a spherical solution its $l$ block is the same for every $m$, so the averaging only removes numerical noise. Eigenvalues away from 0 and 1 signal a nonspherical solution; the program asserts agreement within $10^{-6}$. Diagonalizing the Fock block inside the $\nu=1$ space turns the vectors into canonical $nl$ functions, which is needed for labels but not for the span.

## A.8 What the contraction does not cover

A different charge, state, external field or functional has a different minimizer, and (16) gives no reason for $V_c$ to contain it.

For an open shell, UHF in general has different radial functions for the two spins. In the minimal ROHF contraction the error is known exactly. The $\alpha$ electrons fill all of $V_c$, so any $\beta$ space lies inside the $\alpha$ space, the UHF and ROHF trial sets coincide, and $E_c^{\rm UHF}=E_c^{\rm ROHF}=E_p^{\rm ROHF}$. Therefore

$$\Delta^{\rm UHF}=E_p^{\rm ROHF}-E_p^{\rm UHF}. \tag{17}$$

Using the $\alpha$ and $\beta$ vectors together as columns restores $\Delta=0$ by A.4. The two sets can be nearly dependent, so the program orthonormalizes them: with $S^l=L^TL$ it takes the QR factorization $L[t_\alpha\,t_\beta]=QR$ and uses $L^{-1}Q$, whose span contains both sets.

For a closed shell in its minimal contraction there are no virtual orbitals, only one determinant exists, and $E_c^{\rm FCI}=E_p^{\rm RHF}$. Then $\Delta^{\rm FCI}=E_p^{\rm RHF}-E_p^{\rm FCI}=-E_{\rm corr}$, the whole correlation energy of the primitive basis.

In a molecule, $T$ is block diagonal over atoms and (7) holds, but the occupied orbitals are not atomic. If the separated atoms have $\Delta=0$, the binding energy $\sum_AE_A-E_{\rm mol}$ changes by $-\Delta_{\rm mol}\le0$ relative to the primitive value. An atom computed with ghost functions on a neighbouring centre has a larger $V_p$ and a different minimizer, so its $\Delta$ need not vanish either.

## A.9 Worked example: silver

The atom is Ag, $4d^{10}5s^1\ {}^2S$, all-electron nonrelativistic ROHF. The primitives are a chosen even-tempered set with ratio 3: 14 $s$ exponents from 0.04 to 63772.9, 9 $p$ from 0.30 to 1968.3 and 7 $d$ from 0.15 to 109.3 bohr$^{-2}$, so $N=14+3\cdot9+5\cdot7=76$. The set is small, and total energies serve only as references for differences within it. The differences are not converged in the basis either. In an even-tempered set of 100 functions with ratio 2.4 (19 $s$ exponents from 0.02, 12 $p$ from 0.2, 9 $d$ from 0.12 bohr$^{-2}$) the ROHF energy is $2.02\ E_h$ lower. Three values given below also move: the cation error in the minimal neutral contraction from $2.55\times10^{-3}$ to $2.80\times10^{-3}\ E_h$, the ROHF–UHF difference from $4.38\times10^{-4}$ to $4.70\times10^{-4}\ E_h$, and the error of LDA in the RHF contraction from $0.0498$ to $0.0517\ E_h$. Converged SCF solutions are taken to be the minimizers; this is assumed, not proved. The primitive energy is $E_p=-5194.99384511\ E_h$, and (14) yields five $s$, three $p$ and two $d$ shells, $n=5+9+10=24$.

**Neutral atom.** Each contracted ROHF run starts from its own initial guess.

| contraction | $n$ | $\Delta/E_h$ | $\ell$ |
|:--|--:|--:|--:|
| Raffenetti | 24 | $8\times10^{-12}$ | $-4\times10^{-15}$ |
| columns mixed at random | 24 | $5\times10^{-12}$ | $-4\times10^{-15}$ |
| plus two diffuse primitives per $l$ | 42 | $5\times10^{-12}$ | $-7\times10^{-15}$ |
| segmented | 56 | $0.5445$ | $6.578\times10^{-5}$ |

The first three rows are tested to $|\Delta|<10^{-7}\ E_h$ and $|\ell|<10^{-9}$. Their values are rounding: adjacent double-precision numbers between 4096 and 8192 differ by $2^{-40}$, and the printed $8.185\times10^{-12}$ and $4.547\times10^{-12}$ are 9 and 5 such steps. The negative leaks $-3.553\times10^{-15}$ and $-7.105\times10^{-15}$ are 1 and 2 steps of $2^{-48}$, the spacing near $n_{\rm occ}=24$, and the negative errors met later, $-1.1\times10^{-11}$ and $-6.4\times10^{-12}\ E_h$, are 12 and 7 steps of $2^{-40}$. The Raffenetti density matrices agree with the primitive ones to $1.3\times10^{-9}$ and the 24 orbital energies to $1.3\times10^{-7}\ E_h$.

The segmented set ties the five tightest $s$, three tightest $p$ and three tightest $d$ primitives with the $1s$, $2p$ and $3d$ coefficients and leaves the rest free: $(1+9)+3(1+6)+5(1+4)=56$. Its error is $0.5445\ E_h=14.82$ eV relative to the primitive energy. The rank condition of A.7 can be read from the $d$ coefficients. On the three tied primitives $3d$ has $0.0757,\ 0.3127,\ 0.5965$ and $4d$ has $-0.0249,\ -0.1030,\ -0.1899$. The ratios are $-0.329$, $-0.329$ and $-0.318$. The third differs by more than the rounding of the coefficients allows, so $4d$ is not in the segmented space. This shows that the contraction is not exact, but not how much each $l$ contributes to the error, and the $d$ group in fact contributes little. For closed-shell Ag$^+$ the same set gives $0.544\ E_h$. Tying only the $s$, only the $p$ or only the $d$ group gives $0.536$, $0.0058$ and $0.0020\ E_h$, and tying four instead of five $s$ primitives (57 functions) lowers the error to $0.041\ E_h$. The ratio $\Delta/\ell=0.5445/(6.578\times10^{-5})\approx8.3\times10^3\ E_h$ shows that a small leak is costly here. The leak alone does not determine the error: as (10) shows for a closed shell, each admixed virtual orbital enters with its own energy, so a small admixture of a very high one can cost a lot. For Ag$^+$ in this set $\lambda=1.1\times10^{-4}$, and the mean of $\varepsilon_a$ weighted with $P_{aa}$ is about $2.4\times10^3\ E_h$.

For the fixed operator $h$ the interlacing (5) is tested on all eigenvalues of three contractions. The lowest primitive eigenvalue is $-1104.159738\ E_h$. The Raffenetti set gives $-1104.077791\ E_h$, higher by $0.081947\ E_h$, the segmented set gives $-1104.158250\ E_h$, higher by $0.001488\ E_h$, and a random contraction gives $-569.44\ E_h$. For this eigenvalue the ranking of the first two is the reverse of that for the SCF energy. The Raffenetti set contains the occupied orbitals of the neutral atom, but not the lowest eigenfunction of $h$ in the primitive basis.

**Coefficient errors.** Multiplying each coefficient by $1+\eta r$, with one fixed draw of normal random numbers $r$, gives $\Delta=3.9426\times10^{-5}\ E_h$ at $\eta=2\times10^{-4}$ and $1.5762\times10^{-4}\ E_h$ at $\eta=4\times10^{-4}$. The ratio is 3.998, tested against 4 within 0.1. The prefactor is $3.9426\times10^{-5}/(2\times10^{-4})^2\approx986\ E_h$. For this draw and at leading order, $\Delta<10^{-6}\ E_h$ requires $\eta<\sqrt{10^{-6}/986}\approx3\times10^{-5}$. Other error patterns, such as those from rounding stored coefficients, can have other prefactors, which were not computed.

**Cation in the neutral contraction.** For Ag$^+$ ($4d^{10}$, RHF) the primitive energy is $-5194.77862924\ E_h$. The errors are $2.5542\times10^{-3}$, $1.6390\times10^{-4}$ and $1.9738\times10^{-6}\ E_h$ for $n=24$, 33 and 42, that is with none, one and two of the most diffuse primitives freed per $l$; positivity and the decreasing order are tested. For $n=24$, equation (9) reads $0.002328+0.000226=0.002554\ E_h$, tested against the difference of the two SCF energies, and the spectral form (10) also gives $0.002328\ E_h$. With $\lambda=1.0585\times10^{-3}$ and a gap of $0.6150\ E_h$, the bound (11) is $2\cdot0.6150\cdot1.0585\times10^{-3}=0.001302\ E_h$, below the first term as required.

The total energy rises, yet all 23 occupied orbital energies fall, by between $0.02395$ and $0.05391\ E_h$, the $1s$ level most; the program asserts that the lowest shift is negative. The two facts are compatible. From $2\sum_i\varepsilon_i=\operatorname{tr}(DF)=E+V_{ee}$, with $V_{ee}=\tfrac12\operatorname{tr}(DG[D])$, the change of the repulsion energy is $2\sum_i\Delta\varepsilon_i-\Delta$. Since every shift is at most $-0.02395\ E_h$, this is at most $-46\cdot0.02395-0.0026\approx-1.10\ E_h$. The contracted solution has less electron repulsion by at least this amount, and its one-electron energy is higher by slightly more than the repulsion is lower.

The ΔSCF ionization energy is $-5194.77862924+5194.99384511=0.215216\ E_h=5.856$ eV in the primitives and $0.217770\ E_h=5.926$ eV in the 24 functions. The error $\Delta_{\rm cation}-\Delta_{\rm atom}=0.002554\ E_h=0.0695$ eV is 1.2% of the primitive value, and it is positive because the neutral atom has none. In the 100-function set the primitive value is 5.916 eV and the contraction error 0.076 eV, so the basis shift of 0.06 eV is nearly as large as the contraction error. The measured ionization energy is roughly 7.6 eV, so the model itself, without correlation or relativity and in a small basis, is off by far more than the contraction.

**Spin model.** The primitive UHF energy is $-5194.99428274\ E_h$, lower than ROHF by $4.3763\times10^{-4}\ E_h$. UHF in the minimal contraction gives $\Delta=4.3763\times10^{-4}\ E_h$, which tests (17). The union of $\alpha$ and $\beta$ functions has nine $s$, six $p$ and four $d$ columns, $9+18+20=47$, and gives $-1.1\times10^{-11}\ E_h$.

**Functional.** For Ag$^+$ with LDA (Slater exchange, VWN correlation) on a fixed unpruned grid of 80 radial and 50 angular points, the primitive energy is $-5192.10287827\ E_h$ (it falls by $5\times10^{-6}\ E_h$ with 160 radial points, which leaves the contraction error $0.04975\ E_h$ below unchanged). In minimal sets of 23 functions, RHF in the RHF contraction and LDA in the LDA contraction give $2.7\times10^{-12}$ and $-6.4\times10^{-12}\ E_h$. LDA in the RHF contraction gives $0.04975\ E_h$, or $0.04975\cdot27.2114=1.354$ eV.

**Correlation.** For two-electron Ag$^{45+}$ in the 14 $s$ primitives, RHF gives $-2179.0691254\ E_h$ and full CI gives $-2179.0835127\ E_h$, so $E_{\rm corr}=-0.014387\ E_h$, which contains radial correlation only (22 $s$ primitives with ratio 2 give $-0.014418\ E_h$). With the RHF $1s$ orbital as the single function, $\Delta^{\rm FCI}=0.014387\ E_h$, which tests $\Delta^{\rm FCI}=-E_{\rm corr}$. Freeing the exponents 787.3, 2362.0 and 262.4 bohr$^{-2}$ in turn lowers the error to $0.013977$, $0.003429$ and $0.000289\ E_h$, which is 97%, 24% and 2% of $|E_{\rm corr}|$. The decrease is monotone, as nesting requires, but uneven: the first free primitive recovers about 3% of the correlation energy and the second a further 73%. Nesting fixes the direction of each step and says nothing about its size, which is known here only from the full CI energies themselves.

## Computed values

```
l=0: 14 primitives, exponents 0.04 to 63772.9 bohr^-2, ratio 3
l=1: 9 primitives, exponents 0.30 to 1968.3 bohr^-2, ratio 3
l=2: 7 primitives, exponents 0.15 to 109.3 bohr^-2, ratio 3
N primitive = 76; E(Ag ROHF, primitive) = -5194.99384511 Eh
3d coefficients: 0.0757 0.3127 0.5965 0.2529 -0.0066 0.0070 -0.0025
4d coefficients: -0.0249 -0.1030 -0.1899 0.1387 0.5704 0.4063 0.1254
lowest eigenvalue of h: raff -1104.077791 Eh, primitive -1104.159738 Eh
lowest eigenvalue of h: seg -1104.158250 Eh, primitive -1104.159738 Eh
lowest eigenvalue of h: random -569.439409 Eh, primitive -1104.159738 Eh
Ag ROHF raff: n = 24, Delta = 8.185e-12 Eh, leak = -3.553e-15
Ag ROHF mixed: n = 24, Delta = 4.547e-12 Eh, leak = -3.553e-15
Ag ROHF raff+2: n = 42, Delta = 4.547e-12 Eh, leak = -7.105e-15
Ag ROHF seg: n = 56, Delta = 5.445e-01 Eh, leak = 6.578e-05
E(Ag ROHF, raff) = -5194.99384511 Eh; Delta(seg) = 14.8167 eV
raff vs primitive: max density diff 1.3e-09, max orbital energy diff 1.3e-07 Eh
coefficient error eta = 2e-04: Delta = 3.9426e-05 Eh
coefficient error eta = 4e-04: Delta = 1.5762e-04 Eh
ratio of the two errors = 3.998
E(Ag+ RHF, primitive) = -5194.77862924 Eh
Ag+ RHF in neutral raff: n = 24, Delta = 2.5542e-03 Eh
Ag+ RHF in neutral raff+1: n = 33, Delta = 1.6390e-04 Eh
Ag+ RHF in neutral raff+2: n = 42, Delta = 1.9738e-06 Eh
tr(F delta) = 0.002328 Eh, spectral form = 0.002328 Eh, (1/2)tr(delta G) = 0.000226 Eh
sum = 0.002554 Eh; lambda = 1.0585e-03, gap = 0.6150 Eh, 2 gap lambda = 0.001302 Eh
Ag+ orbital energy shift raff - primitive: 1s -0.05391, min -0.05391, max -0.02395 Eh
ionization energy primitive = 0.215216 Eh = 5.8563 eV
ionization energy raff = 0.217770 Eh = 5.9258 eV; error 0.0695 eV
E(Ag UHF, primitive) = -5194.99428274 Eh; E_ROHF - E_UHF = 4.3763e-04 Eh
UHF Delta: raff 4.3763e-04 Eh; alpha+beta union (n = 47) -1.1e-11 Eh
E(Ag+ LDA, primitive) = -5192.10287827 Eh; minimal n = 23
Ag+ Delta: RHF in HF contraction 2.7e-12, LDA in LDA -6.4e-12, LDA in HF 4.9752e-02 Eh
Ag45+ (14s): RHF -2179.0691254 Eh, FCI -2179.0835127 Eh, E_corr -0.014387 Eh
Ag45+ FCI Delta, 1s + free exponents [] bohr^-2: 0.014387 Eh
Ag45+ FCI Delta, 1s + free exponents [787.3] bohr^-2: 0.013977 Eh
Ag45+ FCI Delta, 1s + free exponents [787.3 2362.0] bohr^-2: 0.003429 Eh
Ag45+ FCI Delta, 1s + free exponents [787.3 2362.0 262.4] bohr^-2: 0.000289 Eh
1 Eh = 27.211386 eV
```
